# Close-packing limit on the surface density of hard-disk ligands: a numerical check

```python
"""
Result under test: equal hard disks of diameter d in a plane have a number
density of at most sigma_max = 2/(sqrt(3) d^2), reached by hexagonal packing.
Symbols: d disk diameter (nm), sigma number of disks per area (nm^-2),
R circumradius of a triangle of neighbouring centres (nm).
A packing is saturated when no further disk can be added.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.spatial import Delaunay, cKDTree

d = 0.4
rng = np.random.default_rng(12)


def cap(diameter):
    return 2 / (np.sqrt(3) * diameter**2)


def lattice_in_window(angle_deg, side):
    """Centres of a lattice with both edges d that fall in a square window."""
    n = int(1.2 * side / d) + 2
    i, j = np.meshgrid(np.arange(-n, n), np.arange(-n, n))
    t = np.radians(angle_deg)
    x = d * (i + j * np.cos(t)) + 0.1234 * d
    y = d * j * np.sin(t) + 0.2345 * d
    inside = (x >= 0) & (x <= side) & (y >= 0) & (y <= side)
    return np.column_stack([x[inside], y[inside]])


def edge_bound(side):
    return cap(d) * (side + d)**2


def triangle_data(corners):
    """Areas, circumradii, circumcentres and angles of many triangles."""
    p, q, r = corners[:, 0], corners[:, 1], corners[:, 2]
    u, v = q - p, r - p
    cross = u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0]
    u2, v2 = (u**2).sum(1), (v**2).sum(1)
    cx = (v[:, 1] * u2 - u[:, 1] * v2) / (2 * cross)
    cy = (u[:, 0] * v2 - v[:, 0] * u2) / (2 * cross)
    offset = np.column_stack([cx, cy])
    angles = []
    for k in range(3):
        e = corners[:, (k + 1) % 3] - corners[:, k]
        f = corners[:, (k + 2) % 3] - corners[:, k]
        cosine = (e * f).sum(1) / np.sqrt((e**2).sum(1) * (f**2).sum(1))
        angles.append(np.degrees(np.arccos(np.clip(cosine, -1, 1))))
    return (abs(cross) / 2, np.hypot(cx, cy), p + offset,
            np.array(angles).T)


def periodic_triangles(points, side):
    """Delaunay triangles of one periodic cell, one copy of each."""
    shifts = [(a, b) for a in (-1, 0, 1) for b in (-1, 0, 1)]
    copies = np.vstack([points + side * np.array(s) for s in shifts])
    corners = copies[Delaunay(copies).simplices]
    centroid = corners.mean(axis=1)
    keep = np.all((centroid >= 0) & (centroid < side), axis=1)
    return corners[keep]


def random_saturated_packing(side, attempts):
    """Random deposition, then filling of every hole that is left."""
    points = np.empty((int(cap(d) * side**2) + 50, 2))
    count = 0
    for trial in rng.random((attempts, 2)) * side:
        delta = points[:count] - trial
        delta -= side * np.round(delta / side)
        if count == 0 or (delta**2).sum(1).min() >= d**2:
            points[count] = trial
            count += 1
    points = points[:count]
    while True:
        data = triangle_data(periodic_triangles(points, side))
        widest = np.argmax(data[1])
        if data[1][widest] < d:
            return points, count, data
        points = np.vstack([points, np.mod(data[2][widest], side)])


# Hexagonal and square lattices: count centres in a large window
window = 100.0
hexagonal = lattice_in_window(60, window)
square = lattice_in_window(90, window)
for centres in (hexagonal, square):
    nearest = cKDTree(centres).query(centres, k=2)[0][:, 1].min()
    assert nearest >= d * (1 - 1e-9)
    assert len(centres) <= edge_bound(window)
hex_density = len(hexagonal) / window**2
square_density = len(square) / window**2
# counting error is an edge effect of relative size about d / window
assert abs(hex_density / cap(d) - 1) < 2 * d / window
assert abs(square_density * d**2 - 1) < 2 * d / window

# Covered fraction of the hexagonal layer, measured on a fine point grid
axis = np.linspace(40, 60, 700)
grid = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
covered = np.mean(cKDTree(hexagonal).query(grid)[0] <= d / 2)
covered_formula = np.pi / (2 * np.sqrt(3))
assert abs(covered - covered_formula) < 0.005  # finite grid and window

# Smallest triangle with all sides >= d and circumradius < d, by scanning
s = np.linspace(1, 2, 101)
a, b, c = np.meshgrid(s, s, s, indexing="ij")
h = (a + b + c) / 2
heron = h * (h - a) * (h - b) * (h - c)
valid = heron > 1e-12
areas = np.sqrt(heron[valid])
radii = (a * b * c)[valid] / (4 * areas)
scan_min = areas[radii < 1].min() * d**2
area_bound = np.sqrt(3) / 4 * d**2
assert abs(scan_min - area_bound) < 1e-10

# A flat triangle: smaller area, but its circumcircle has room for a disk
t = np.radians(150)
flat = d * np.array([[[0, 0], [1, 0], [np.cos(t), np.sin(t)]]])
flat_area, flat_radius = (x[0] for x in triangle_data(flat)[:2])
assert flat_area < area_bound and flat_radius > d

# Disordered saturated packings in a periodic square cell
cell = 8.0
runs = []
for _ in range(4):
    points, deposited, data = random_saturated_packing(cell, 30000)
    area, radius, _, angle = data
    gap = cKDTree(points, boxsize=cell).query(points, k=2)[0][:, 1].min()
    assert gap >= d * (1 - 1e-9)
    assert len(area) == 2 * len(points)
    assert abs(area.sum() - cell**2) < 1e-8
    assert radius.max() < d
    assert angle.min() > 30 and angle.max() < 120
    assert area.min() >= area_bound * (1 - 1e-9)
    assert len(points) / cell**2 <= cap(d)
    runs.append((len(points), deposited, area.min(), radius.max(),
                 angle.min(), angle.max()))
runs = np.array(runs)
random_density = runs[:, 0].mean() / cell**2

# Soft disks in a cell that holds exactly 30 close-packed disks (lengths / d)
box = np.array([5.0, 3 * np.sqrt(3)])


def overlap_energy(flat_xy):
    xy = flat_xy.reshape(-1, 2)
    i, j = np.triu_indices(len(xy), 1)
    delta = xy[i] - xy[j]
    delta -= box * np.round(delta / box)
    r = np.maximum(np.hypot(delta[:, 0], delta[:, 1]), 1e-12)
    overlap = np.maximum(1 - r, 0)
    force = (-2 * overlap / r)[:, None] * delta
    gradient = np.zeros_like(xy)
    np.add.at(gradient, i, force)
    np.add.at(gradient, j, -force)
    return (overlap**2).sum(), gradient.ravel()


def lowest_energy(number, starts=25):
    results = []
    for _ in range(starts):
        start = (rng.random((number, 2)) * box).ravel()
        fit = minimize(overlap_energy, start, jac=True, method="L-BFGS-B",
                       options={"maxiter": 1500, "ftol": 1e-16,
                                "gtol": 1e-9})
        results.append(fit.fun)
    return min(results)


energy_24 = lowest_energy(24)
energy_31 = lowest_energy(31)
assert energy_24 < 1e-10  # zero up to the stopping rule of the minimizer
assert energy_31 > 1e-3

# Edge effect: four centres at the corners of a square patch of side d
corners4 = d * np.array([[0, 0], [1, 0], [0, 1], [1, 1]])
patch_density = len(corners4) / d**2
assert patch_density > cap(d) and len(corners4) <= edge_bound(d)

print(f"disk diameter d: {d:.2f} nm")
print(f"cap sigma_max: {cap(d):.3f} nm^-2")
print(f"cap sigma_max, converted: {cap(d) * 1e14:.3e} cm^-2")
print(f"area per ligand at the cap: {1 / cap(d):.4f} nm^2")
print(f"covered fraction, formula: {covered_formula:.4f}")
print(f"covered fraction, measured on grid: {covered:.4f}")
print(f"square-lattice density 1/d^2: {1 / d**2:.3f} nm^-2")
for other in (0.35, 0.45):
    print(f"cap for d = {other:.2f} nm: {cap(other):.3f} nm^-2")
print(f"side of counting window: {window:.0f} nm")
print(f"hexagonal centres counted in window: {len(hexagonal)}")
print(f"hexagonal density from count: {hex_density:.3f} nm^-2")
print(f"square density from count: {square_density:.3f} nm^-2")
print(f"edge bound on centres in window: {edge_bound(window):.1f}")
print(f"triangle area bound sqrt(3)d^2/4: {area_bound:.5f} nm^2")
print(f"smallest triangle area in side scan: {scan_min:.5f} nm^2")
print(f"flat 150-degree triangle, area: {flat_area:.5f} nm^2")
print(f"flat 150-degree triangle, circumradius: {flat_radius:.4f} nm")
print(f"side of periodic cell for random layers: {cell:.1f} nm")
print(f"number of random layers: {len(runs)}")
print("disks per random layer, saturated:", *runs[:, 0].astype(int))
print("of these placed by random trials:", *runs[:, 1].astype(int))
print(f"mean density of random layers: {random_density:.3f} nm^-2")
print(f"ratio of that density to the cap: {random_density / cap(d):.3f}")
print(f"smallest triangle area, random layers: {runs[:, 2].min():.5f} nm^2")
print(f"largest circumradius, random layers: {runs[:, 3].max():.4f} nm")
print(f"smallest angle, random layers: {runs[:, 4].min():.2f} degrees")
print(f"largest angle, random layers: {runs[:, 5].max():.2f} degrees")
print(f"soft-disk cell: {box[0] * d:.3f} nm x {box[1] * d:.3f} nm")
print(f"disks allowed by cap in that cell: {cap(d) * box.prod() * d**2:.3f}")
print("soft-disk energy = sum over pairs of (1 - r/d)^2 for r < d")
print(f"lowest energy, 24 disks, 25 starts: {energy_24:.1e} (no unit)")
print(f"lowest energy, 31 disks, 25 starts: {energy_31:.4f} (no unit)")
print(f"four corners of a d x d patch: {patch_density:.2f} nm^-2")
print(f"edge bound on centres in d x d patch: {edge_bound(d):.3f}")
print("success")
```

Running it gives:

```
disk diameter d: 0.40 nm
cap sigma_max: 7.217 nm^-2
cap sigma_max, converted: 7.217e+14 cm^-2
area per ligand at the cap: 0.1386 nm^2
covered fraction, formula: 0.9069
covered fraction, measured on grid: 0.9069
square-lattice density 1/d^2: 6.250 nm^-2
cap for d = 0.35 nm: 9.426 nm^-2
cap for d = 0.45 nm: 5.702 nm^-2
side of counting window: 100 nm
hexagonal centres counted in window: 72250
hexagonal density from count: 7.225 nm^-2
square density from count: 6.250 nm^-2
edge bound on centres in window: 72747.3
triangle area bound sqrt(3)d^2/4: 0.06928 nm^2
smallest triangle area in side scan: 0.06928 nm^2
flat 150-degree triangle, area: 0.04000 nm^2
flat 150-degree triangle, circumradius: 0.7727 nm
side of periodic cell for random layers: 8.0 nm
number of random layers: 4
disks per random layer, saturated: 281 275 278 277
of these placed by random trials: 264 261 266 260
mean density of random layers: 4.340 nm^-2
ratio of that density to the cap: 0.601
smallest triangle area, random layers: 0.07069 nm^2
largest circumradius, random layers: 0.4000 nm
smallest angle, random layers: 30.48 degrees
largest angle, random layers: 112.16 degrees
soft-disk cell: 2.000 nm x 2.078 nm
disks allowed by cap in that cell: 30.000
soft-disk energy = sum over pairs of (1 - r/d)^2 for r < d
lowest energy, 24 disks, 25 starts: 0.0e+00 (no unit)
lowest energy, 31 disks, 25 starts: 0.1931 (no unit)
four corners of a d x d patch: 25.00 nm^-2
edge bound on centres in d x d patch: 4.619
success
```
